**Mobility against density from one simulated Kelvin-probe scan**

The program tests $\mu(p)=I/(WC|ds/dx|)$ with $s=u^2/2$ and $p=Cu/q$, where $u$ is the local gate overdrive, $I$ the current, $W$ the channel width, $C$ the gate capacitance per area and $q$ the elementary charge. It solves the continuity equation for a known mobility law, adds 30 mV of noise, and recovers the mobility by regularized differentiation with generalized cross-validation. It asserts that the recovered curve, its exponent and the estimated noise agree with the input within stated tolerances. It also asserts the interior noise formula, the error bars against random draws, and the smaller error of smoothing $s$ rather than $V$ for this device. Further assertions cover threshold error, the comparison of two gate voltages, diffusion, lateral insulator fields and probe broadening. For the noise draw shown, the rms mobility error between 0.8 and 19.2 µm is 0.27 %, which is better than typical: over many simulated scans the median is about 0.5 %. An overdrive assumed 1 V too large changes the mobility at fixed density by −4.3 % at the source end and −13.5 % at the drain end, yet leaves the curves from two gate voltages coincident.

## Numerical verification

```python
"""Mobility versus sheet density from one Kelvin-probe profile of a p-channel FET.

Result under test: mu(p) = I / (W C |ds/dx|), s = u^2/2, p = C u / q,
where u = V(x) - V_G + V_T is the local overdrive (V), V the channel potential,
I the source-to-drain current (A), W the width, C the capacitance per area.
The slope of s is found by weighted third-difference regularization with
generalized cross-validation (GCV).
Units: lengths along the channel in um, C in F/cm^2, mobility in cm^2/Vs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_bvp, solve_ivp, quad, trapezoid
from scipy.optimize import brentq

# Device and measurement
q = sc.e
eps_r, d_ox = 3.9, 0.2                    # oxide permittivity, thickness (um)
C = eps_r * sc.epsilon_0 / (d_ox * 1e-6) * 1e-4
L, W = 20.0, 1000.0
V_G, V_T, V_D = -45.0, -5.0, -30.0
drop_s, drop_d = 3.0, 1.0                 # contact voltage drops (V)
T, T0 = 300.0, 400.0                      # lattice and tail temperatures (K)
gamma = 2 * (T0 / T - 1)
mu_ref, p_ref = 0.02, 3e12
sigma, h, trim = 0.030, 0.05, 0.3         # noise (V), spacing, cut at contacts (um)
theta = sc.k * T0 / q
u_s = -drop_s - V_G + V_T
u_d = V_D + drop_d - V_G + V_T


def mobility(u):
    return mu_ref * (C * u / q / p_ref) ** gamma


def solve_profile(u_left, u_right, dlog_conductance):
    """Solve d/dx[G(u) du/dx] = 0 with fixed end values."""
    x0 = np.linspace(0, L, 801)
    u0 = np.sqrt(u_left**2 + (u_right**2 - u_left**2) * x0 / L)
    du0 = (u_right**2 - u_left**2) / (2 * L * u0)
    sol = solve_bvp(
        lambda x, y: np.vstack([y[1], -dlog_conductance(y[0]) * y[1] ** 2]),
        lambda a, b: np.array([a[0] - u_left, b[0] - u_right]),
        x0, np.vstack([u0, du0]), tol=1e-8, max_nodes=20000)
    assert sol.success
    return sol.sol


def current(u_left, u_right, shift=0.0):
    """Current from the conductance integral; shift adds diffusion."""
    return W * C / L * quad(lambda u: mobility(u) * (u + shift),
                            u_right, u_left)[0]


def power_dlog(u):
    return (gamma + 1) / u


truth = solve_profile(u_s, u_d, power_dlog)
I = current(u_s, u_d)
x_all = np.linspace(0, L, 801)
u_all, du_all = truth(x_all)
# Continuity: local current equals the conductance integral everywhere
assert np.allclose(-W * C * mobility(u_all) * u_all * du_all, I, rtol=1e-4)

# Synthetic scan
N = int(round((L - 2 * trim) / h)) + 1
x = trim + h * np.arange(N)
u_true, du_true = truth(x)
product_true = u_true * du_true
report = (x > trim + 0.5 - h / 2) & (x < L - trim - 0.5 + h / 2)
third_diff = np.diff(np.eye(N), 3, axis=0)
slope_matrix = np.gradient(np.eye(N), h, axis=0, edge_order=2)


def smooth_slope(data, scale, length=None):
    """Regularized slope of data whose noise is scale times white noise."""
    _, sv, Qt = np.linalg.svd(third_diff * scale, full_matrices=True)
    e = np.concatenate([sv**2, np.zeros(3)])
    coef = Qt @ (data / scale)
    lengths = np.geomspace(0.1, 5, 80) if length is None else np.array([length])
    lam = (lengths / h) ** 6 / np.mean(scale) ** 2
    filt = 1 / (1 + lam[:, None] * e)
    rss = np.sum(((1 - filt) * coef) ** 2, axis=1)
    dof = filt.sum(axis=1)
    k = int(np.argmin(N * rss / (N - dof) ** 2))
    f = filt[k]
    fit_op = scale[:, None] * Qt.T * f
    op = slope_matrix @ fit_op
    return dict(fit=fit_op @ coef, slope=op @ coef, op=op @ Qt,
                gain=np.sqrt(np.sum(op**2, axis=1)), length=lengths[k],
                lam=lam[k], dof=dof[k], k=k, count=len(lengths),
                sigma=np.sqrt(rss[k] / np.sum((1 - f) ** 2)))


rng = np.random.default_rng(12)
V_meas = u_true + V_G - V_T + sigma * rng.standard_normal(N)
U = V_meas - V_G + V_T
res = smooth_slope(U**2 / 2, U)
u_fit = np.sqrt(2 * res["fit"])
mu_ext = -I / (W * C * res["slope"])
mu_std = mu_ext * res["sigma"] * res["gain"] / np.abs(res["slope"])
p_ext = C * u_fit / q
err = mu_ext / mobility(u_fit) - 1
rms_err = np.sqrt(np.mean(err[report] ** 2))
max_err = np.max(np.abs(err[report]))
gamma_fit = np.polyfit(np.log(p_ext[report]), np.log(mu_ext[report]), 1)[0]
assert 0 < res["k"] < res["count"] - 1
assert abs(res["sigma"] / sigma - 1) < 0.15
assert rms_err < 0.03 and max_err < 0.10
assert abs(gamma_fit - gamma) < 0.06

# A constant offset in s (from squaring the noise) gives no slope
assert np.max(np.abs(res["op"] @ (1 / U))) < 1e-6
# Error bars against repeated noise at fixed regularization
noise = sigma * rng.standard_normal((N, 4000))
dev = res["op"] @ ((u_true[:, None] * noise + noise**2 / 2) / U[:, None])
bar_ratio = dev.std(axis=1)[report] / (sigma * res["gain"][report])
assert np.all(np.abs(bar_ratio - 1) < 0.07)

# Interior noise law, at a length short enough to keep the ends remote
mid = N // 2
short = smooth_slope(u_true**2 / 2, u_true, length=0.6)
ell = h * (short["lam"] * u_true[mid] ** 2) ** (1 / 6)
law = u_true[mid] * np.sqrt(h) / (np.sqrt(12) * ell**1.5)
law_ratio = short["gain"][mid] / law
assert abs(law_ratio - 1) < 0.03

# Comparison of three ways to obtain u du/dx
squares = np.zeros(3)
draws = 20
for _ in range(draws):
    Ui = u_true + sigma * rng.standard_normal(N)
    fit_v = smooth_slope(Ui, np.ones(N))
    fit_s = smooth_slope(Ui**2 / 2, Ui)
    for j, est in enumerate([Ui * np.gradient(Ui, h),
                             fit_v["fit"] * fit_v["slope"], fit_s["slope"]]):
        squares[j] += np.mean((est / product_true - 1)[report] ** 2) / draws
rms_raw, rms_v, rms_s = np.sqrt(squares)
assert rms_s < rms_v < rms_raw


# Threshold error: overdrive assumed too large by delta
def apparent(u, du, amp, delta):
    return amp / (W * C * (u + delta) * np.abs(du))


small = 0.1
shift_rel = apparent(u_all, du_all, I, small) / mobility(u_all + small) - 1
assert np.allclose(shift_rel, -(1 + gamma) * small / u_all, rtol=0.02)
one_volt = apparent(u_all, du_all, I, 1.0) / mobility(u_all + 1.0) - 1

# Second gate voltage: wrong threshold survives the collapse of curves
V_G2 = V_G - 10
u_s2, u_d2 = u_s + 10, u_d + 10
u2, du2 = solve_profile(u_s2, u_d2, power_dlog)(x_all)
I2 = current(u_s2, u_d2)
common = np.linspace(u_d2 + 2, u_s, 50)
curve1 = np.interp(common, (u_all + 1)[::-1],
                   apparent(u_all, du_all, I, 1.0)[::-1])
curve2 = np.interp(common, (u2 + 1)[::-1], apparent(u2, du2, I2, 1.0)[::-1])
mismatch_threshold = np.max(np.abs(curve2 / curve1 - 1))
assert mismatch_threshold < 1e-3

# Field-dependent mobility mu(u) exp(beta sqrt(F)) breaks the collapse
beta = 1e-3                                # (cm/V)^(1/2)
F_grid = np.geomspace(1e-3, 1e3, 20001)    # V/um
drive = F_grid * np.exp(beta * np.sqrt(F_grid * 1e4))


def field_case(u_left, u_right):
    u = np.linspace(u_right, u_left, 2001)
    G = C * mobility(u) * u
    J0 = trapezoid(G, u) / L

    def field(J):
        return np.interp(J / G, drive, F_grid)

    J = brentq(lambda j: trapezoid(1 / field(j), u) - L, 0.5 * J0, 3 * J0)
    return u, J / (C * u * field(J))


ua, ma = field_case(u_s, u_d)
ub, mb = field_case(u_s2, u_d2)
u_cmp = 30.0
mismatch_field = np.interp(u_cmp, ub, mb) / np.interp(u_cmp, ua, ma) - 1
factor = ma / mobility(ua)
field_spread = factor.max() / factor.min() - 1
assert mismatch_field > 0.01

# Diffusion, if the probe follows the electrostatic potential and the depth
# profile of the layer is fixed (a self-confined layer would have 2 k T0 / q)
ud_, dud_ = solve_profile(u_s, u_d,
                          lambda u: gamma / u + 1 / (u + theta))(x_all)
I_diff = current(u_s, u_d, theta)
excess = apparent(ud_, dud_, I_diff, 0.0) / mobility(ud_) - 1
assert np.allclose(excess, theta / ud_, rtol=0.01)

# Insulator response to a lateral wave with k d = 0.3
kd = 0.3
wave = solve_ivp(lambda z, y: [y[1], kd**2 * y[0]], (0, 1), [0, 1],
                 rtol=1e-10, atol=1e-12).y[:, -1]
assert abs(wave[1] / wave[0] - (1 + kd**2 / 3)) < 3e-4   # next term -kd^4/45

# Probe broadening: Gaussian average of the field against the series term
b_probe = 0.1
m = gamma + 2


def broadening(u, du):
    return b_probe**2 / 2 * (m - 1) * (2 * m - 1) * (du / u) ** 2


nodes, weights = np.polynomial.hermite.hermgauss(10)
x_test = 18.0
averaged = np.sum(weights * truth(x_test + np.sqrt(2) * b_probe * nodes)[1])
averaged /= np.sqrt(np.pi)
ut, dut = truth(x_test)
assert abs((averaged / dut - 1) / broadening(ut, dut) - 1) < 0.05

# Neglected effects at the drain end of the reported interval
x_hi = x[report][-1]
uh, duh = truth(x_hi)
grad = abs(duh) / uh
F_ox = abs(V_G) / (d_ox * 1e-4) / 1e6      # MV/cm
barrier, mass = 3.0, 0.4
B_fn = (4 * np.sqrt(2 * mass * sc.m_e) * (barrier * q) ** 1.5
        / (3 * q * sc.hbar)) * 1e-8        # MV/cm
kappa = 1.4                                # oxide heat conductivity, W/(m K)
heat = I / (W * 1e-6) * abs(duh) * 1e6     # W/m^2
dT = heat * d_ox * 1e-6 / kappa

print(f"Oxide: eps_r {eps_r}, thickness {d_ox*1e3:.0f} nm; C = {C*1e9:.2f} nF/cm2")
print(f"Channel length {L:.0f} um, width {W:.0f} um")
print(f"V_G {V_G:.0f} V, V_T {V_T:.0f} V, V_D {V_D:.0f} V")
print(f"Contact drops: source {drop_s:.0f} V, drain {drop_d:.0f} V")
print(f"Overdrive at source end {u_s:.1f} V, drain end {u_d:.1f} V")
print(f"T {T:.0f} K, T0 {T0:.0f} K, true exponent gamma {gamma:.4f}")
print(f"True mobility {mu_ref} cm2/Vs at density {p_ref:.1e} cm^-2")
print(f"Current I = {I*1e6:.3f} uA")
print(f"Scan: {N} points, spacing {h*1e3:.0f} nm, noise {sigma*1e3:.0f} mV")
print(f"Scan window {x[0]:.2f} to {x[-1]:.2f} um")
print(f"Reported interval {x[report][0]:.2f} to {x_hi:.2f} um")
print(f"Raw central-difference field noise {sigma/(np.sqrt(2)*h):.3f} V/um")
print(f"GCV smoothing length at mean overdrive {res['length']:.3f} um")
print(f"Effective number of fit parameters {res['dof']:.1f}")
print(f"Noise estimated from residual {res['sigma']*1e3:.1f} mV")
print("x(um) u(V) field(V/um) p(1e12 cm^-2) mu_extracted std mu_true (cm2/Vs)")
for xp in (0.8, 5.0, 10.0, 14.0, 17.0, 18.5, 19.2):
    i = int(np.argmin(np.abs(x - xp)))
    print(f"{x[i]:5.2f} {u_fit[i]:6.2f} {-res['slope'][i]/u_fit[i]:6.3f} "
          f"{p_ext[i]/1e12:6.3f} {mu_ext[i]:.5f} {mu_std[i]:.5f} "
          f"{mobility(u_fit[i]):.5f}")
print(f"Mobility error in reported interval: rms {100*rms_err:.2f} %, "
      f"largest {100*max_err:.2f} %")
print(f"Exponent fitted to extracted curve {gamma_fit:.3f}")
print(f"Interior noise: operator / formula = {law_ratio:.4f}")
print(f"Error bars: random draws / operator = {bar_ratio.min():.3f} "
      f"to {bar_ratio.max():.3f}")
print(f"Rms error of u du/dx over {draws} scans: raw {100*rms_raw:.1f} %")
print(f"  smoothing V {100*rms_v:.2f} %, smoothing s {100*rms_s:.2f} %")
print(f"Overdrive 1 V too large: mobility change at fixed density "
      f"{100*one_volt[0]:.1f} % (source end), {100*one_volt[-1]:.1f} % (drain end)")
print(f"Second gate voltage {V_G2:.0f} V, current {I2*1e6:.3f} uA")
print(f"Curve mismatch with threshold wrong by 1 V: "
      f"{100*mismatch_threshold:.4f} %")
print(f"Field dependence beta = {beta} (cm/V)^0.5: mismatch at u = "
      f"{u_cmp:.0f} V is {100*mismatch_field:.2f} %")
print(f"  spread of the field factor along first profile {100*field_spread:.1f} %")
print(f"Sizes at x = {x_hi:.2f} um: u {uh:.2f} V, field {abs(duh):.3f} V/um")
print(f"  diffusion theta {theta*1e3:.1f} mV, theta/u {100*theta/uh:.2f} %")
print(f"  lateral insulator field {100*(m-1)*(d_ox*grad)**2/3:.3f} %")
print(f"  field lines into air, scale {100*d_ox/eps_r*grad:.2f} %")
print(f"  probe rms width {b_probe*1e3:.0f} nm, field change "
      f"{100*broadening(uh, duh):.2f} %")
print(f"  oxide heating, conductivity {kappa} W/(m K): {dT*1e3:.2f} mK")
print(f"Largest oxide field {F_ox:.2f} MV/cm")
print(f"Tunnelling exponent B/F = {B_fn/F_ox:.0f} "
      f"(barrier {barrier:.0f} eV, mass {mass} m_e)")
print("success")
```

Output:

```
Oxide: eps_r 3.9, thickness 200 nm; C = 17.27 nF/cm2
Channel length 20 um, width 1000 um
V_G -45 V, V_T -5 V, V_D -30 V
Contact drops: source 3 V, drain 1 V
Overdrive at source end 37.0 V, drain end 11.0 V
T 300 K, T0 400 K, true exponent gamma 0.6667
True mobility 0.02 cm2/Vs at density 3.0e+12 cm^-2
Current I = 10.293 uA
Scan: 389 points, spacing 50 nm, noise 30 mV
Scan window 0.30 to 19.70 um
Reported interval 0.80 to 19.20 um
Raw central-difference field noise 0.424 V/um
GCV smoothing length at mean overdrive 0.595 um
Effective number of fit parameters 12.6
Noise estimated from residual 30.3 mV
x(um) u(V) field(V/um) p(1e12 cm^-2) mu_extracted std mu_true (cm2/Vs)
 0.80  36.46  0.691  3.929 0.02365 0.00035 0.02394
 5.00  33.38  0.792  3.597 0.02256 0.00011 0.02257
10.00  28.95  1.001  3.120 0.02058 0.00009 0.02053
14.00  24.35  1.337  2.624 0.01831 0.00006 0.01829
17.00  19.59  1.923  2.111 0.01582 0.00004 0.01582
18.50  16.25  2.638  1.751 0.01391 0.00003 0.01397
19.20  14.19  3.285  1.529 0.01279 0.00005 0.01276
Mobility error in reported interval: rms 0.27 %, largest 1.22 %
Exponent fitted to extracted curve 0.668
Interior noise: operator / formula = 0.9984
Error bars: random draws / operator = 0.976 to 1.025
Rms error of u du/dx over 20 scans: raw 43.0 %
  smoothing V 1.08 %, smoothing s 0.58 %
Overdrive 1 V too large: mobility change at fixed density -4.3 % (source end), -13.5 % (drain end)
Second gate voltage -55 V, current 17.913 uA
Curve mismatch with threshold wrong by 1 V: 0.0000 %
Field dependence beta = 0.001 (cm/V)^0.5: mismatch at u = 30 V is 2.99 %
  spread of the field factor along first profile 13.9 %
Sizes at x = 19.20 um: u 14.20 V, field 3.288 V/um
  diffusion theta 34.5 mV, theta/u 0.24 %
  lateral insulator field 0.119 %
  field lines into air, scale 1.19 %
  probe rms width 100 nm, field change 0.19 %
  oxide heating, conductivity 1.4 W/(m K): 4.83 mK
Largest oxide field 2.25 MV/cm
Tunnelling exponent B/F = 100 (barrier 3 eV, mass 0.4 m_e)
success
```
